# Pyroelectric detector: responsivity and loss-limited detectivity

**Conventions for all problems.** A pyroelectric film of thickness $d$ and area $A$ lies between two electrodes that cover its faces. Its lateral size is taken as so large that edges can be left out.

- Incident power has a modulated part $P\cos\omega t$, with $\omega=2\pi f$. A fraction $\eta$ is absorbed.
- $\theta$ is the modulated temperature rise, taken as uniform through the film. The mean temperature $T$ is that of the surroundings.
- $c$ is the heat capacity per volume, and $g$ is the heat-loss conductance per area, both faces together. Hence $C_T=cAd$ and $G=gA$. The heat capacity of the electrodes is left out.
- $p>0$ is the magnitude of the change of surface charge density per kelvin at zero voltage.
- $\varepsilon=\varepsilon_r\varepsilon_0$ is the absolute permittivity, so $C_E=\varepsilon A/d$.
- Complex amplitudes carry $e^{i\omega t}$. Responsivities are ratios of amplitudes, and noise densities are one-sided in $f$.
- Heat released in the film by a change of its voltage is left out.

## Problem 1. Temperature amplitude

Find the amplitude of $\theta$ and the thermal corner frequency.

**Solution.** Absorbed power is stored or lost:

$$C_T\frac{d\theta}{dt}+G\theta=\eta P\cos\omega t .$$

With complex amplitudes, $(G+i\omega C_T)\,\theta_\omega=\eta P$. Therefore

$$|\theta_\omega|=\frac{\eta P}{G\sqrt{1+\omega^2\tau_T^2}},\qquad \tau_T=\frac{C_T}{G}=\frac{cd}{g}.$$

The thermal corner is $\omega=1/\tau_T$. It does not depend on the area.

## Problem 2. Current responsivity

The electrodes are short-circuited. Find $\mathcal R_I=|i_\omega|/P$ and its limit above the thermal corner.

**Solution.** At zero voltage the electrode charge changes by $pA\theta$, so the current is $i=pA\,d\theta/dt$ and $|i_\omega|=\omega pA|\theta_\omega|$. Inserting Problem 1 and $G=C_T/\tau_T$ gives

$$\mathcal R_I=\frac{\eta p}{cd}\,s,\qquad s=\frac{\omega\tau_T}{\sqrt{1+\omega^2\tau_T^2}} .$$

For $\omega\tau_T\gg1$ the factor $s$ tends to 1, and

$$\boxed{\mathcal R_I=\frac{\eta p}{cd}}$$

The temperature amplitude falls as $1/\omega$ while the time derivative supplies a factor $\omega$, so the current responsivity is flat. The heat-loss conductance has dropped out.

## Problem 3. Voltage responsivity

The film now feeds a parallel resistance $R$. Dielectric loss is left out in this problem. Let $\tau_E=RC_E$.

(a) Find $\mathcal R_V=|V_\omega|/P$.
(b) Show that between the corners $1/\tau_T$ and $1/\tau_E$, in whichever order they lie, $\mathcal R_V$ stays within a factor $\sqrt2$ of its maximum.
(c) Find the law above both corners.

**Solution.** (a) The pyroelectric current divides between $R$ and $C_E$:

$$pA\frac{d\theta}{dt}=\frac VR+C_E\frac{dV}{dt}.$$

Hence $|V_\omega|=|i_\omega|R/\sqrt{1+\omega^2\tau_E^2}$, with $i_\omega$ the current of Problem 2, and

$$\mathcal R_V=\frac{\eta pAR}{G}\,\frac{1}{\sqrt{h}},\qquad h=\frac{(1+\omega^2\tau_T^2)(1+\omega^2\tau_E^2)}{\omega^2}.$$

(b) Expanding the product and completing the square gives

$$h=(\tau_T+\tau_E)^2+\left(\frac1\omega-\omega\tau_T\tau_E\right)^2 .$$

The second term vanishes at $\omega_0=1/\sqrt{\tau_T\tau_E}$, which lies between the corners. The maximum is therefore

$$\mathcal R_{V,\max}=\frac{\eta pAR}{G(\tau_T+\tau_E)} .$$

The bracket $1/\omega-\omega\tau_T\tau_E$ decreases steadily with $\omega$. At the two corners it equals $\pm(\tau_T-\tau_E)$, so between them its square is at most $(\tau_T-\tau_E)^2$. It follows that

$$(\tau_T+\tau_E)^2\le h\le 2(\tau_T^2+\tau_E^2)\le 2(\tau_T+\tau_E)^2 .$$

Thus $\mathcal R_V$ lies between $\mathcal R_{V,\max}/\sqrt2$ and $\mathcal R_{V,\max}$. This is the flat band.

(c) For $\omega\tau_T\gg1$ and $\omega\tau_E\gg1$, $\sqrt h\to\omega\tau_T\tau_E$. With $G\tau_T=C_T$ and $\tau_E=RC_E$,

$$\mathcal R_V=\frac{\eta pA}{\omega C_TC_E},\qquad C_TC_E=cAd\,\frac{\varepsilon A}{d}=c\varepsilon A^2,$$

$$\boxed{\mathcal R_V=\frac{\eta p}{c\,\varepsilon A\,\omega}}$$

The material enters as $p/(c\varepsilon)$. Thickness and resistance have cancelled.

## Problem 4. Detectivity limited by dielectric loss

The permittivity is now $\varepsilon(1-i\tan\delta)$. Take the noise of the dielectric loss as the sole noise source, with $\hbar\omega\ll kT$ and $\omega\tau_T\gg1$. Find $D^*=\sqrt A\,\mathcal R_I/i_n$, where $i_n$ is the rms noise current per square root of bandwidth.

**Solution.** The admittance of the film is

$$i\omega\frac{\varepsilon A}{d}(1-i\tan\delta)=\omega C_E\tan\delta+i\omega C_E .$$

Its real part is a conductance at temperature $T$. By Nyquist's theorem,

$$i_n^2=4kT\,\omega C_E\tan\delta=\frac{4kT\omega\,\varepsilon A\tan\delta}{d}.$$

With $\mathcal R_I=\eta p/(cd)$,

$$D^*=\sqrt A\;\frac{\eta p}{cd}\;\sqrt{\frac{d}{4kT\omega\,\varepsilon A\tan\delta}} .$$

The area cancels and one factor $\sqrt d$ remains in the denominator:

$$\boxed{D^*_L=\frac{\eta F_D}{\sqrt{4kT\omega d}},\qquad F_D=\frac{p}{c\sqrt{\varepsilon\tan\delta}}}$$

Reading the voltage instead gives the same $D^*_L$, because signal current and noise current are divided by the same total admittance.

## Problem 5. Conditions for the loss limit

Add two independent noise sources: the resistance $R$, held at $T$, and the random heat exchange with the surroundings. The amplifier is taken as noiseless. Find $D^*$ and the conditions under which it reduces to $D_L^*$.

**Solution.** The resistance adds $4kT/R$ to $i_n^2$.

For the heat exchange, let the random heat flow have a frequency-independent density $S_P$. The temperature variance of a body in equilibrium is $kT^2/C_T$, so

$$\int_0^\infty\frac{S_P\,df}{G^2+(2\pi fC_T)^2}=\frac{S_P}{4GC_T}=\frac{kT^2}{C_T}\quad\Rightarrow\quad S_P=4kT^2G .$$

This heat flow enters the film directly, without the factor $\eta$. It adds $(\mathcal R_I/\eta)^2\,4kT^2G$ to $i_n^2$.

Dividing each addition by the loss term of Problem 4 gives $r_R$ and $s^2r_T$, with

$$r_R=\frac{1}{\omega\tau_E\tan\delta},\qquad r_T=\frac{p^2Tg}{c^2\varepsilon\tan\delta\;\omega d}=\frac{F_D^2\,Tg}{\omega d}.$$

The detectivity is therefore

$$D^*=D_L^*\,\frac{s}{\sqrt{1+r_R+s^2r_T}} .$$

It reduces to $D_L^*$ when $\omega\tau_T\gg1$, $r_R\ll1$ and $r_T\ll1$. The first condition alone does not suffice: the resistance noise requires $\omega\tau_E\gg1/\tan\delta$.

## Problem 6. Large-area PVDF film

A model film represents a large sheet of poled poly(vinylidene fluoride), PVDF. Its material and heat-loss parameters are assumed, so the results belong to the model.

| Quantity | Value | Status |
|---|---|---|
| area $A$ | 100 cm² | given |
| thickness $d$ | 25 µm | given |
| parallel resistance $R$ | 10¹⁰ Ω | given |
| temperature $T$ | 300 K | given |
| modulation frequency $f$ | 10 Hz | given |
| pyroelectric coefficient $p$ | 3 × 10⁻⁵ C m⁻² K⁻¹ | assumed |
| volume heat capacity $c$ | 2.5 × 10⁶ J m⁻³ K⁻¹ | assumed |
| relative permittivity $\varepsilon_r$ | 10 | assumed |
| loss tangent $\tan\delta$ | 0.02 | assumed |
| heat loss per area $g$ | 10 W m⁻² K⁻¹ | assumed |
| absorbed fraction $\eta$ | 0.8 | assumed |

(a) Locate the corners and the maximum voltage responsivity.
(b) Find both responsivities at $f$.
(c) Verify the loss limit and find $D^*$ and the noise-equivalent power.
(d) State what changes if the area is made four times larger at fixed $R$ and $d$.

**Solution.** (a) The thermal time constant is $\tau_T=cd/g=$ 6.25 s. The capacitance is $C_E=$ 35.4 nF, which gives $\tau_E=$ 354 s. In ordinary frequency the corners lie at

- electrical: $1/(2\pi\tau_E)=$ 4.49 × 10⁻⁴ Hz,
- thermal: $1/(2\pi\tau_T)=$ 0.0255 Hz.

Here the electrical corner is the lower one. The flat band lies between the two, with a maximum of 66.6 V/W from Problem 3(b).

(b) The modulation frequency is above both corners. The boxed laws give

- $\mathcal R_I=\eta p/(cd)=$ 3.84 × 10⁻⁷ A/W,
- $\mathcal R_V=\eta p/(c\varepsilon A\omega)=$ 0.173 V/W.

(c) The noise ratios of Problem 5 are $r_R=$ 0.00225 and $r_T=$ 1.55 × 10⁻⁴. Both are below one hundredth, so dielectric loss dominates the noise. The figure of merit and the detectivity are

- $F_D=$ 9.02 × 10⁻⁶ Pa$^{-1/2}$,
- $D_L^*=$ 1.41 × 10⁸ cm Hz$^{1/2}$ W⁻¹.

The full expression of Problem 5 lies below $D_L^*$ by 0.12 %.

The loss-limited noise current is 2.72 × 10⁻¹⁴ A Hz$^{-1/2}$. The noise-equivalent power, defined as the rms modulated incident power that equals the noise in unit bandwidth, is

$$\mathrm{NEP}=\frac{i_n}{\mathcal R_I}=\frac{\sqrt A}{D_L^*},$$

which amounts to 7.07 × 10⁻⁸ W Hz$^{-1/2}$.

(d) $\mathcal R_I$ and $D_L^*$ contain no area and stay the same. $\mathcal R_V$ falls to one quarter, since $C_E$ is four times larger. The NEP doubles, since it grows as $\sqrt A$. The ratio $r_R$ falls to one quarter and $r_T$ is unchanged, so the larger sheet is closer to the loss limit.